# Square-root laws for plasma density and voltage in emitter-limited PiN diodes: verification in Python

```python
"""
Result under test: a PiN diode whose recombination lies in its emitters.
With J_n(0) = q*hp*n0^2 and J_p(d) = q*hn*nd^2, constant mobilities and no
base recombination, the end densities and the ohmic drift-region voltage
follow sqrt(J) at low and at high J, with a bounded change of prefactor
between. The ratio r = nd/n0 runs from 1 to r_inf = sqrt(hp/(b*hn)).

Symbols: J current density (A/cm2), n = p plasma density (cm-3), d width of
the plasma region (cm), hp and hn recombination coefficients of the p+ and
n+ emitters (cm4/s), b = mu_n/mu_p, Da ambipolar diffusivity (cm2/s),
tau base lifetime (s). All lengths in the code are in cm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, simpson
from scipy.optimize import brentq

q = const.e
T0 = 300.0
WIDTH = 100e-4
TAU = 50e-6
MU_N, MU_P = 700.0, 350.0
B = MU_N / MU_P
AUGER = 4e-31            # rough sum of both Auger coefficients, cm6/s
N_INTRINSIC = 1e10       # rough, cm-3, silicon at 300 K
BACKGROUND = 1e14        # base doping, cm-3


def thermal_voltage(T):
    return const.k * T / q


VT = thermal_voltage(T0)
DA = 2 * VT * MU_N * MU_P / (MU_N + MU_P)

# doping, minority diffusivity, diffusion length, depth, gap narrowing (eV),
# majority mobility
P_EMITTER = dict(N=5e18, D=5.0, L=10e-4, W=1.75e-4, gap=0.050, mu_maj=130.0)
N_EMITTER = dict(N=1e19, D=3.0, L=3e-4, W=4e-4, gap=0.060, mu_maj=110.0)


def emitter_h(em, T=T0):
    """Low-injection emitter coefficient from the derived formula."""
    g = np.exp(em["gap"] / thermal_voltage(T))
    return g * em["D"] / (em["N"] * em["L"] * np.tanh(em["W"] / em["L"]))


HP, HN = emitter_h(P_EMITTER), emitter_h(N_EMITTER)


def emitter_numeric(em, n_edge, J):
    """Emitter with drift and finite injection; returns J_min/(q n^2), n_E/N."""
    g = np.exp(em["gap"] / VT)
    N, D, W = em["N"], em["D"], em["W"]
    n_e = 2 * g * n_edge**2 / (N + np.sqrt(N**2 + 4 * g * n_edge**2))
    mu_min = D / VT
    j_scale = q * D * n_e / W

    def rhs(y, s):
        n, j_min = n_e * s[0], j_scale * s[1]
        a = j_min / (q * mu_min)
        c = (J - j_min) / (q * em["mu_maj"])
        field = (a + c) / (2 * n + N)
        slope = (a - n * field) / VT
        return np.vstack([W * slope / n_e, (W / em["L"])**2 * s[0]])

    def ends(left, right):
        return np.array([left[0], right[0] - 1])

    y = np.linspace(0, 1, 41)
    sol = solve_bvp(rhs, ends, y, np.vstack([y, np.ones_like(y)]), tol=1e-8)
    assert sol.success
    return j_scale * sol.y[1, -1] / (q * n_edge**2), n_e / N


def scattered_mobilities(n, T):
    """Lattice mobility combined with Conwell-Weisskopf e-h scattering.

    Each carrier scatters as if the other were at rest. Friction between the
    opposite drifts would lower the conductivity further.
    """
    t = T / 300.0
    pair = 1.04e21 * t**1.5 / (n * np.log(1 + 7.45e13 * t**2 * n**(-2 / 3)))
    lattice_n, lattice_p = 1400 * t**-2.4, 450 * t**-2.2
    return 1 / (1 / lattice_n + 1 / pair), 1 / (1 / lattice_p + 1 / pair)


def flat_density(J, tau, hp, hn):
    """Positive root of (hp+hn) n^2 + (d/tau) n = J/q."""
    a = WIDTH / tau
    return 2 * J / q / (a + np.sqrt(a * a + 4 * (hp + hn) * J / q))


def solve_base(J, tau=np.inf, hp=HP, hn=HN, T=T0, scatter=False, auger=0.0):
    """Separate electron and hole equations solved as a boundary problem."""
    vt = thermal_voltage(T)
    n_ref = flat_density(J, tau, hp, hn)
    v_ref = J * WIDTH / (q * (MU_N + MU_P) * n_ref)

    def rhs(y, s):
        n = n_ref * np.maximum(s[0], 1e-3)
        mn, mp = scattered_mobilities(n, T) if scatter else (MU_N, MU_P)
        a = s[1] * J / (q * mn)
        c = (1 - s[1]) * J / (q * mp)
        field = (a + c) / (2 * n)
        slope = (a - c) / (2 * vt)
        loss = q * (n_ref * s[0] / tau + auger * n**3)
        ohmic = J / (q * (mn + mp) * n)
        return np.vstack([WIDTH * slope / n_ref, WIDTH * loss / J,
                          WIDTH * field / v_ref, WIDTH * ohmic / v_ref])

    def ends(left, right):
        return np.array([left[1] - q * hp * (n_ref * left[0])**2 / J,
                         1 - right[1] - q * hn * (n_ref * right[0])**2 / J,
                         left[2], left[3]])

    y = np.linspace(0, 1, 41)
    guess = np.vstack([np.ones_like(y), np.full_like(y, B / (1 + B)), y, y])
    sol = solve_bvp(rhs, ends, y, guess, tol=1e-8, max_nodes=20000)
    assert sol.success and sol.y[0].min() > 1e-3
    grid = np.linspace(0, 1, 201)
    profile = n_ref * sol.sol(grid)[0]
    return dict(n0=profile[0], nd=profile[-1], mean=simpson(profile, x=grid),
                V=v_ref * sol.y[2, -1], Vohm=v_ref * sol.y[3, -1])


def from_parameter(s, hp, hn):
    """Derived closed form: s in (0,1) gives n0, r and J."""
    r_inf = np.sqrt(hp / (B * hn))
    r = 1 + (r_inf - 1) * s
    n0 = (1 + B) * DA * s / (B * hn * WIDTH * (1 - s) * (r_inf + r))
    return n0, r, q * n0**2 * (hp + hn * r**2)


def closed_form(J, hp=HP, hn=HN):
    def mismatch(t):
        return np.log(from_parameter(1 / (1 + np.exp(-t)), hp, hn)[2] / J)
    t = brentq(mismatch, -30, 30, xtol=1e-13)
    n0, r, _ = from_parameter(1 / (1 + np.exp(-t)), hp, hn)
    x = r - 1
    log_factor = np.log1p(x) / x if abs(x) > 1e-13 else 1.0
    v_ohm = (WIDTH / (MU_N + MU_P) * np.sqrt(J / q)
             * np.sqrt(hp + hn * r**2) * log_factor)
    dember = -VT * (B - 1) / (B + 1) * np.log(r)
    return dict(n0=n0, nd=r * n0, mean=n0 * (1 + r) / 2, Vohm=v_ohm,
                V=v_ohm + dember, r=r)


def exponent(model, key, J, **options):
    step = 1.1
    high = model(J * step, **options)[key]
    low = model(J / step, **options)[key]
    return np.log(high / low) / (2 * np.log(step))


# Emitter formula against the emitter solver with drift and finite injection
ref = closed_form(100.0)
hp_num, inj_p = emitter_numeric(P_EMITTER, ref["n0"], 100.0)
hn_num, inj_n = emitter_numeric(N_EMITTER, ref["nd"], 100.0)
# corrections are of the order of the injection ratio, below one per cent
assert abs(hp_num / HP - 1) < 0.01 and abs(hn_num / HN - 1) < 0.01

# Closed form against the separate carrier equations
for J in (1.0, 100.0, 1e4):
    for hp, hn in ((HP, HN), (HN, HP), (50 * HN, HN)):
        exact, num = closed_form(J, hp, hn), solve_base(J, hp=hp, hn=hn)
        for key in ("n0", "nd", "mean", "Vohm"):
            assert abs(num[key] / exact[key] - 1) < 1e-5
        assert abs(num["V"] - exact["V"]) < 1e-5 * exact["Vohm"] + 1e-7

# Both limits, taken from the solver
J_low, J_high = 1e-5, 1e7
low, high = solve_base(J_low), solve_base(J_high)
n_low = np.sqrt(J_low / (q * (HP + HN)))
assert abs(low["n0"] / n_low - 1) < 0.01
assert abs(low["nd"] / n_low - 1) < 0.01
assert abs(high["n0"] / np.sqrt(B * J_high / ((1 + B) * q * HP)) - 1) < 0.01
assert abs(high["nd"] / np.sqrt(J_high / ((1 + B) * q * HN)) - 1) < 0.01
for J in (J_low, J_high):
    for key in ("n0", "nd", "Vohm"):
        assert abs(exponent(solve_base, key, J) - 0.5) < 0.003

# Matched emitters hp = b*hn: square root at every current density
for J in (1.0, 100.0, 1e4):
    assert abs(exponent(solve_base, "Vohm", J, hp=B * HN, hn=HN) - 0.5) < 1e-5

# The current density rises steadily with the parameter s
s_grid = np.linspace(0.001, 0.999, 999)
for ratio in (0.02, 0.5, 3.0, 50.0):
    assert np.all(np.diff(from_parameter(s_grid, ratio * HN, HN)[2]) > 0)

# Base recombination takes over at low density: n ~ J, ohmic voltage constant
assert exponent(solve_base, "mean", 1e-3, tau=TAU) > 0.97
assert abs(exponent(solve_base, "Vohm", 1e-3, tau=TAU)) < 0.03
for J in (0.1, 1.0):
    # the flat estimate omits the few-per-cent slope of the profile
    flat = flat_density(J, TAU, HP, HN)
    assert abs(solve_base(J, tau=TAU)["mean"] / flat - 1) < 0.05

# Bending of the law through the crossover
J_scan = np.logspace(-4, 8, 121)
bend = [exponent(closed_form, "Vohm", J) for J in J_scan]
uneven = dict(hp=50 * HN, hn=HN)
bend_uneven = np.array([exponent(closed_form, "Vohm", J, **uneven)
                        for J in J_scan])
J_bend = J_scan[np.argmin(bend_uneven)]
assert bend_uneven.min() < 0.47
assert abs(exponent(solve_base, "Vohm", J_bend, **uneven)
           - bend_uneven.min()) < 1e-3

print(f"width {WIDTH*1e4:.0f} um, lifetime {TAU*1e6:.0f} us, T {T0:.0f} K")
print(f"mobilities {MU_N:.0f}, {MU_P:.0f} cm2/Vs; b = {B:.1f}")
print(f"kT/q {VT*1e3:.2f} mV; Da {DA:.2f} cm2/s")
print(f"ambipolar diffusion length {np.sqrt(DA*TAU)*1e4:.0f} um")
for name, em, h, h_num, inj in (("p+", P_EMITTER, HP, hp_num, inj_p),
                                ("n+", N_EMITTER, HN, hn_num, inj_n)):
    print(f"{name}: N {em['N']:.1e} cm-3, D {em['D']:.1f} cm2/s, "
          f"L {em['L']*1e4:.1f} um, W {em['W']*1e4:.2f} um, "
          f"narrowing {em['gap']*1e3:.0f} meV")
    print(f"{name}: gap factor {np.exp(em['gap']/VT):.2f}, h {h:.3e} cm4/s, "
          f"solver {h_num:.3e} cm4/s, n_E/N {inj:.2e}")
print(f"r_inf = {np.sqrt(HP/(B*HN)):.4f}")
print(f"crossover J at s=1/2: {from_parameter(0.5, HP, HN)[2]:.1f} A/cm2")
print(f"density d/(tau(hp+hn)): {WIDTH/(TAU*(HP+HN)):.2e} cm-3")

print("Emitter recombination only, constant mobility:")
for J in (10.0, 100.0, 1000.0):
    c = closed_form(J)
    print(f"J {J:.0f} A/cm2: n0 {c['n0']:.3e}, nd {c['nd']:.3e}, "
          f"mean {c['mean']:.3e} cm-3, r {c['r']:.4f}")
    v_junction = VT * np.log(c["n0"] * c["nd"] / N_INTRINSIC**2)
    print(f"  ohmic {c['Vohm']*1e3:.2f} mV, Dember "
          f"{(c['V']-c['Vohm'])*1e3:.2f} mV, junctions {v_junction:.3f} V")
    print(f"  exponents: mean n {exponent(closed_form, 'mean', J):.4f}, "
          f"V_ohm {exponent(closed_form, 'Vohm', J):.4f}")
rms = np.sqrt(100 / (q * (HP + HN)))
print(f"weighted rms end density at 100 A/cm2: {rms:.3e} cm-3")
k_low = closed_form(1e-8)["Vohm"] / np.sqrt(1e-8)
k_high = closed_form(1e12)["Vohm"] / np.sqrt(1e12)
print(f"V_ohm/sqrt(J): low-J limit {k_low*1e3:.3f}, high-J limit "
      f"{k_high*1e3:.3f} mV/(A/cm2)^0.5")
print(f"V_ohm exponent over 1e-4..1e8 A/cm2: {min(bend):.4f} to {max(bend):.4f}")
print(f"same with hp = 50 hn: {bend_uneven.min():.4f} to "
      f"{bend_uneven.max():.4f}, lowest at {J_bend:.1f} A/cm2")

# gap narrowing by the plasma itself, which lowers hp and hn, is left out
print("Three neglected effects at 100 A/cm2 (mean n, V_ohm, exponents n and V):")
hot = dict(T=400.0, hp=emitter_h(P_EMITTER, 400.0),
           hn=emitter_h(N_EMITTER, 400.0))
cases = (("none", {}),
         ("base lifetime", dict(tau=TAU)),
         ("lifetime + Auger", dict(tau=TAU, auger=AUGER)),
         ("e-h scattering", dict(scatter=True)),
         ("all, 300 K", dict(tau=TAU, auger=AUGER, scatter=True)),
         ("all, 400 K", dict(tau=TAU, auger=AUGER, scatter=True, **hot)))
v_exponents = {}
for name, options in cases:
    out = solve_base(100.0, **options)
    v_exponents[name] = exponent(solve_base, "Vohm", 100.0, **options)
    print(f"  {name}: {out['mean']:.3e} cm-3, {out['Vohm']*1e3:.2f} mV, "
          f"{exponent(solve_base, 'mean', 100.0, **options):.3f}, "
          f"{v_exponents[name]:.3f}")
# scattering lowers the mobility as n rises, so the voltage exponent grows
assert v_exponents["e-h scattering"] > v_exponents["none"] + 0.05

for J in (10.0, 100.0, 1000.0):
    n = closed_form(J)["mean"]
    mn, mp = scattered_mobilities(n, T0)
    print(f"scattered mobilities at {J:.0f} A/cm2: {mn:.0f}, {mp:.0f} cm2/Vs")
share = q * WIDTH * ref["mean"] / TAU / 100.0
print(f"base recombination share estimate at 100 A/cm2: {100*share:.2f} %")
print(f"background doping / mean density: {BACKGROUND/ref['mean']:.1e} "
      f"(doping {BACKGROUND:.0e} cm-3)")
m_dos = 1.08 * const.m_e   # rough density-of-states mass of Si electrons
n_band = 2 * (m_dos * const.k * T0 / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
print(f"degeneracy correction n/(sqrt(8) Nc): "
      f"{ref['nd']/(np.sqrt(8)*n_band):.1e}")
conductance = q * (MU_N + MU_P)
field_step = abs(100 / conductance * (1 / ref["n0"] - 1 / ref["nd"]))
eps = 11.7 * const.epsilon_0 / 100
print(f"space charge / plasma density: "
      f"{eps*field_step/(q*WIDTH*ref['mean']):.1e}")
print(f"mean drift field at 100 A/cm2: {ref['Vohm']/WIDTH:.2f} V/cm")
print("checks complete")
```

Printed output:

```
width 100 um, lifetime 50 us, T 300 K
mobilities 700, 350 cm2/Vs; b = 2.0
kT/q 25.85 mV; Da 12.06 cm2/s
ambipolar diffusion length 246 um
p+: N 5.0e+18 cm-3, D 5.0 cm2/s, L 10.0 um, W 1.75 um, narrowing 50 meV
p+: gap factor 6.92, h 3.993e-14 cm4/s, solver 3.991e-14 cm4/s, n_E/N 3.04e-03
n+: N 1.0e+19 cm-3, D 3.0 cm2/s, L 3.0 um, W 4.00 um, narrowing 60 meV
n+: gap factor 10.18, h 1.171e-14 cm4/s, solver 1.172e-14 cm4/s, n_E/N 1.60e-03
r_inf = 1.3060
crossover J at s=1/2: 35.1 A/cm2
density d/(tau(hp+hn)): 3.87e+15 cm-3
Emitter recombination only, constant mobility:
J 10 A/cm2: n0 3.392e+16, nd 3.751e+16, mean 3.572e+16 cm-3, r 1.1059
  ohmic 16.66 mV, Dember -0.87 mV, junctions 0.780 V
  exponents: mean n 0.5083, V_ohm 0.4923
J 100 A/cm2: n0 1.050e+17, nd 1.253e+17, mean 1.151e+17 cm-3, r 1.1926
  ohmic 51.76 mV, Dember -1.52 mV, junctions 0.840 V
  exponents: mean n 0.5076, V_ohm 0.4933
J 1000 A/cm2: n0 3.267e+17, nd 4.111e+17, mean 3.689e+17 cm-3, r 1.2583
  ohmic 161.83 mV, Dember -1.98 mV, junctions 0.901 V
  exponents: mean n 0.5039, V_ohm 0.4967
weighted rms end density at 100 A/cm2: 1.099e+17 cm-3
V_ohm/sqrt(J): low-J limit 5.407, high-J limit 5.080 mV/(A/cm2)^0.5
V_ohm exponent over 1e-4..1e8 A/cm2: 0.4920 to 0.5000
same with hp = 50 hn: 0.4007 to 0.4999, lowest at 7.9 A/cm2
Three neglected effects at 100 A/cm2 (mean n, V_ohm, exponents n and V):
  none: 1.151e+17 cm-3, 51.76 mV, 0.508, 0.493
  base lifetime: 1.112e+17 cm-3, 53.57 mV, 0.518, 0.483
  lifetime + Auger: 1.103e+17 cm-3, 54.02 mV, 0.511, 0.490
  e-h scattering: 1.142e+17 cm-3, 50.09 mV, 0.514, 0.664
  all, 300 K: 1.094e+17 cm-3, 51.51 mV, 0.516, 0.659
  all, 400 K: 1.383e+17 cm-3, 62.57 mV, 0.512, 0.592
scattered mobilities at 10 A/cm2: 1065, 409 cm2/Vs
scattered mobilities at 100 A/cm2: 740, 350 cm2/Vs
scattered mobilities at 1000 A/cm2: 403, 251 cm2/Vs
base recombination share estimate at 100 A/cm2: 3.69 %
background doping / mean density: 8.7e-04 (doping 1e+14 cm-3)
degeneracy correction n/(sqrt(8) Nc): 1.6e-03
space charge / plasma density: 5.1e-09
mean drift field at 100 A/cm2: 5.18 V/cm
checks complete
```
